# Radial and angular gains in a two-configuration helium function

## Question

A helium atom has a fixed point nucleus of charge $Z=2$ and two nonrelativistic electrons in a spin singlet. In Hartree atomic units

$$H=h(1)+h(2)+\frac1{r_{12}},\qquad h=-\frac12\nabla^2-\frac Zr .$$

The spin function is antisymmetric, so the spatial function must be symmetric. Two such functions are used:

$$\Phi\propto e^{-ar_1-br_2}+e^{-br_1-ar_2},\qquad D\propto(\mathbf r_1\cdot\mathbf r_2)\,e^{-c(r_1+r_2)} .$$

$\Phi$ is the split shell; $D$ is a $2p^2$ singlet S configuration. The angle between $\mathbf r_1$ and $\mathbf r_2$ is $\theta$. Average energies are variational: each is an upper bound to the ground-state energy of $H$.

## (a) The split shell

**Derive the energy $E_1(a,b)$ of $\Phi$. Find the best energy for $a=b$, then evaluate $E_1$ at the numerically optimized exponents $a=2.1832$, $b=1.1885$.**

Let $s_k=\sqrt{k^3/\pi}\,e^{-kr}$, which is normalized. The overlap of the two orbitals is

$$S=4(ab)^{3/2}\int_0^\infty r^2e^{-(a+b)r}dr=\frac{8(ab)^{3/2}}{(a+b)^3}.$$

The same integral with one power of $r$ fewer gives $\langle s_a|1/r|s_b\rangle=S(a+b)/2$. Since $-\frac12\nabla^2s_b=(-b^2/2+b/r)s_b$,

$$h_{ab}=S\left[-\frac{b^2}2+\frac{(b-Z)(a+b)}2\right]=\frac S2\,[ab-Z(a+b)].$$

Setting the exponents equal gives $h_{aa}=a^2/2-Za$, and likewise $h_{bb}$.

For the repulsion, the charge density $s_a^2$ produces the potential $1/r-e^{-2ar}(a+1/r)$. Averaging it over $s_b^2$, with $\langle 1/r\rangle=b$, gives

$$J=b-4b^3\left[\frac{2a}{8(a+b)^3}+\frac1{4(a+b)^2}\right]
=b-\frac{b^3(2a+b)}{(a+b)^3}
=\frac{ab(a^2+3ab+b^2)}{(a+b)^3}.$$

For $a=b=k$ this is $5k/8$. The product $s_as_b$ is $S$ times a normalized 1s density of exponent $(a+b)/2$, so the exchange integral is $K=5(a+b)S^2/16$.

The function $s_a(1)s_b(2)+s_b(1)s_a(2)$ has squared norm $2(1+S^2)$. Each one-electron operator contributes $h_{aa}+h_{bb}+2Sh_{ab}$, and the repulsion contributes $2J+2K$. Dividing by the norm,

$$E_1=\frac{h_{aa}+h_{bb}+2Sh_{ab}+J+K}{1+S^2}.$$

For $a=b=k$, $S=1$ and $E_1=k^2-(2Z-\frac58)k$. The minimum is at $k=Z-\frac5{16}=1.6875$, with

$$E_0=-\left(Z-\tfrac5{16}\right)^2=-2.84766\ \text{hartree}.$$

The intermediate numbers here and in part (d) use the unrounded optimum; the four-decimal exponents shift their last digits (they give $S=0.87233$ and $1+S^2=1.76096$) but not $E_1$, which is stationary. For the split shell $S=0.87235$, and the terms in the numerator are, in the order written,

$$-1.9832-1.6707-3.1571+0.9452+0.8018=-5.0640 .$$

Division by $1+S^2=1.76099$ gives $E_1=-2.87566$ hartree.

## (b) The $2p^2$ configuration

**Normalize $D$ and derive its energy $E_2(c)$.**

The normalized radial function is $R_p=\sqrt{4c^5/3}\,re^{-cr}$, because $\int_0^\infty r^4e^{-2cr}dr=24/(2c)^5=3/(4c^5)$. The average of $\cos^2\theta$ over directions is $1/3$, so

$$D=\frac{\sqrt3}{4\pi}R_p(r_1)R_p(r_2)\cos\theta$$

is normalized. It depends on directions through $\theta$ alone, hence is unchanged by a common rotation of both electrons: it is an S state.

For the one-electron energy put $u=r^2e^{-cr}$. Then

$$-\frac12u''+\frac u{r^2}=\left(-\frac{c^2}2+\frac{2c}r\right)u,\qquad
\langle1/r\rangle=\frac{3!/(2c)^4}{4!/(2c)^5}=\frac c2 .$$

Each electron contributes $-c^2/2+(2c-Z)c/2=(c^2-Zc)/2$.

For the repulsion use

$$\frac1{r_{12}}=\sum_{l}\frac{r_<^l}{r_>^{l+1}}P_l(\cos\theta),$$

where $r_<$ and $r_>$ are the smaller and larger of $r_1,r_2$. Over directions, $P_lP_{l'}$ averages to $\delta_{ll'}/(2l+1)$. The angular density of $D$ is $3\cos^2\theta=1+2P_2$ relative to a uniform one, so the repulsion is $F_0+\frac25F_2$, where

$$F_l=\int_0^\infty\!\!\int_0^\infty R_p^2(r_1)R_p^2(r_2)\frac{r_<^l}{r_>^{l+1}}r_1^2r_2^2\,dr_1dr_2 .$$

With $t=2cr$ the radial density becomes $t^4e^{-t}/24$. The regions $r_1<r_2$ and $r_2<r_1$ contribute equally:

$$F_l=\frac{4c}{576}\int_0^\infty t^{4+l}e^{-t}\left[\int_t^\infty v^{3-l}e^{-v}dv\right]dt .$$

The inner integral is $e^{-t}(t^3+3t^2+6t+6)$ for $l=0$ and $e^{-t}(t+1)$ for $l=2$. Therefore

$$F_0=\frac{4c}{576}\left(\frac{7!}{2^8}+\frac{3\cdot6!}{2^7}+\frac{6\cdot5!}{2^6}+\frac{6\cdot4!}{2^5}\right)=\frac{93c}{256},$$

$$F_2=\frac{4c}{576}\left(\frac{7!}{2^8}+\frac{6!}{2^7}\right)=\frac{45c}{256}.$$

Adding the parts,

$$E_2=c^2-Zc+\frac{111}{256}c .$$

## (c) The coupling

**Show which part of $H$ couples the two configurations, and find $V=\langle\Phi|H|D\rangle$.**

$\Phi$ does not depend on $\theta$, and neither does $h(1)\Phi$ or $h(2)\Phi$. Multiplication by $D$ leaves one factor $\cos\theta$, whose average is zero. The overlap and all one-electron couplings therefore vanish. In the repulsion the $l=1$ term survives, with angular average $1/3$.

With $R_k=2k^{3/2}e^{-kr}$, the normalized split shell is

$$\Phi=\frac{R_a(r_1)R_b(r_2)+R_b(r_1)R_a(r_2)}{4\pi\sqrt{2(1+S^2)}} .$$

Its two terms give equal radial integrals, so

$$V=\frac{\sqrt3}{3}\,\frac{2}{\sqrt{2(1+S^2)}}\,R_1=\sqrt{\frac2{3(1+S^2)}}\;R_1,$$

where $R_1=\frac{16}3(ab)^{3/2}c^5I$ and, with $\alpha=a+c$, $\beta=b+c$,

$$I=\int_0^\infty\!\!\int_0^\infty r_1^3r_2^3e^{-\alpha r_1-\beta r_2}\frac{r_<}{r_>^2}\,dr_1dr_2 .$$

Let $s=\alpha+\beta$. The region $r_1<r_2$ gives

$$\int_0^\infty r_1^4e^{-sr_1}\left(\frac{r_1}\beta+\frac1{\beta^2}\right)dr_1=\frac{120}{\beta s^6}+\frac{24}{\beta^2s^5}.$$

The other region has $\alpha$ in place of $\beta$. Using $1/\alpha+1/\beta=s/(\alpha\beta)$ and $1/\alpha^2+1/\beta^2=(s^2-2\alpha\beta)/(\alpha\beta)^2$,

$$I=\frac{120\,\alpha\beta+24(s^2-2\alpha\beta)}{s^5\alpha^2\beta^2}=\frac{24(s^2+3\alpha\beta)}{s^5\alpha^2\beta^2}.$$

Every factor is positive, so $V>0$ with the signs chosen here.

## (d) The angular gain at fixed $a,b$

**Solve the two-configuration problem. Keep $a,b$ from part (a), use the optimized value $c=2.4698$, and find the energy. Why must an optimum lie between very small and very large $c$?**

For $\Psi=C_1\Phi+C_2D$ the condition is $(E_1-E)(E_2-E)=V^2$. Write $E=E_1-\delta$ and $\Delta=E_2-E_1$. Then $\delta(\Delta+\delta)=V^2$, whose positive root is

$$\delta=\sqrt{\frac{\Delta^2}4+V^2}-\frac\Delta2,\qquad \frac{C_2}{C_1}=-\frac\delta V .$$

The second relation comes from the first row, $(E_1-E)C_1+VC_2=0$. For $V\ll\Delta$, $\delta\approx V^2/\Delta$.

The dipole integral is $R_1=0.51403$ hartree. Hence

$$V=\sqrt{\frac2{3(1.76099)}}\,(0.51403)=0.31628\ \text{hartree}.$$

With $E_2=2.23107$ hartree, $\Delta=5.10673$ hartree and

$$\delta=\sqrt{(2.55337)^2+(0.31628)^2}-2.55337=0.01951\ \text{hartree}.$$

The total is $-2.87566-0.01951=-2.89517$ hartree. The estimate $V^2/\Delta=0.01959$ hartree is close because $V/\Delta$ is only about $0.06$.

For $c\to\infty$, $I\propto c^{-7}$, so $V\propto c^{-2}$ while $\Delta\propto c^2$; the gain falls as $c^{-6}$. For $c\to0$, $V\propto c^5$ while $\Delta$ tends to $-E_1>0$; the gain falls as $c^{10}$. It is positive in between, so it has a maximum at finite $c$.

The hydrogenic 2p exponent $c=Z/2=1$ is a poor choice here. It lowers the gap to about $2.31$ hartree, but $V$ drops to about $0.075$ hartree, and the gain is only $0.0025$ hartree. The excited orbital of the free ion has mean radius $5/(2c)=2.5$ bohr, well outside the 1s region, and recovers only about 13% of the gain at the best $c$.

## (e) Full optimization and the shape of the wave function

**All three exponents are now optimized together, giving $a=2.1766$, $b=1.2009$, $c=2.4740$ and $C_1=0.99810$, $C_2=-0.06166$. Interpret the coefficients, find $\langle\cos\theta\rangle$, and compare the angular mechanism with the radial one inside $\Phi$.**

The energy is $-2.89523$ hartree, or $-78.783$ eV. Relaxing the exponents has gained only $0.00005$ hartree beyond part (d).

A virial check is available because all exponents are free. Multiplying them by a common factor $\eta$ changes the energy to $\eta^2T+\eta W$, where $T$ and $W$ are the kinetic and potential energies at $\eta=1$. Stationarity at $\eta=1$ requires $2T+W=0$, hence $E=-T$. The separately integrated kinetic energy is $2.89523$ hartree, as required.

The weight of $D$ is $C_2^2=0.38\%$. Its effect on the angle is first order in $C_2$, because $\cos\theta$ has zero average in $\Phi$ and in $D$:

$$\langle\cos\theta\rangle=2C_1C_2g,\qquad g=\sqrt{\frac2{3(1+S^2)}}\,o_ao_b,$$

$$o_k=\int_0^\infty R_kR_pr^2dr=\frac{12k^{3/2}\sqrt{4c^5/3}}{(k+c)^4}.$$

The factor in $g$ arises from the same normalization and angular average as in $V$. The exponents give $o_a=0.916$, $o_b=0.963$ and $g=0.541$, so

$$\langle\cos\theta\rangle=2(0.9981)(-0.06166)(0.541)=-0.0666 .$$

The negative sign means that the electrons favour opposite sides of the nucleus. The mean radii, $3/(2k)$ for 1s and $5/(2c)$ for 2p, are $0.69$ and $1.25$ bohr for the two 1s functions and $1.01$ bohr for the 2p function. The correlating orbital occupies the same region as the shell it corrects.

The split shell contains an analogous radial mechanism. Define normalized orbitals

$$g_+=\frac{s_a+s_b}{\sqrt{2(1+S)}},\qquad g_-=\frac{s_a-s_b}{\sqrt{2(1-S)}} .$$

They are orthogonal, and expanding the products gives

$$s_a(1)s_b(2)+s_b(1)s_a(2)=(1+S)g_+(1)g_+(2)-(1-S)g_-(1)g_-(2).$$

Because $a\ne b$, $g_-$ changes sign at one radius. The minus sign increases the amplitude when one electron is inside that radius and the other outside. The $2p^2$ term does the same for opposite directions.

## (f) Separating the gains

**Define and evaluate the radial and angular gains. Is the whole radial gain correlation, and is the division unique? Use a Hartree-Fock energy of $-2.86167$ hartree and, for the reverse order, an optimized closed shell plus $D$ at $-2.86936$ hartree.**

Take the radial gain as the step from the best single-exponent closed shell to the best split shell, and the angular gain as the step made by adding $D$ and reoptimizing:

$$\begin{aligned}
G_{\rm rad}&=-2.84766+2.87566=0.0280\ \text{hartree}=0.762\ \text{eV},\\
G_{\rm ang}&=-2.87566+2.89523=0.0196\ \text{hartree}=0.532\ \text{eV}.
\end{aligned}$$

Together they lower the energy by $0.0476$ hartree.

The radial gain is not all correlation. Hartree-Fock uses the best product $f(r_1)f(r_2)$, with an unrestricted orbital shape; a single exponential is a restricted product. The step from the closed shell to Hartree-Fock, $0.0140$ hartree, is repair of the orbital shape. The remaining $0.0140$ hartree lies below Hartree-Fock and is correlation. Measured from Hartree-Fock, the angular contribution is thus larger than the radial one.

The division also depends on the order:

| Order | Radial gain / hartree | Angular gain / hartree |
|---|---:|---:|
| Split first, then add $D$ | 0.0280 | 0.0196 |
| Add $D$ first, then split | 0.0259 | 0.0217 |

The sums agree because the endpoints are the same. The formulas locate the difference. For the unsplit shell with $D$, the optimized exponents $1.6898$ and $2.4982$ give $V\approx0.336$ and $\Delta\approx5.18$ hartree, against $0.316$ and $5.11$ hartree after splitting. The gap hardly changes; the weaker coupling reduces the angular gain.

Full configuration interaction in finite Gaussian bases shows what the compact function omits. With 14 s functions the energy is $-2.87902$ hartree; adding 8 p shells gives $-2.90050$ hartree, a lowering of $0.0215$ hartree. These bases are not converged in the last digit: a converged radial basis gives $-2.87903$ and $-2.90052$ hartree, and $-2.86168$ hartree for Hartree-Fock, shifts of $1$ to $2\times10^{-5}$ hartree that leave the differences quoted here unchanged. One $2p^2$ configuration gains about 91% of that amount, although the two lowerings start from different radial functions. The compact energy remains $0.0053$ hartree above the s+p result. That reference itself omits d and higher partial waves and has a finite radial basis, so this difference is not the full error of the compact function.

The numerical output lists the remaining digits and the largest difference between the derived matrix elements and direct three-dimensional integration.

## Computed values

```
Nuclear charge Z: 2
Closed shell: exponent: 1.6875 1/bohr
Closed shell: energy: -2.847656 hartree
Split shell: a: 2.1832 1/bohr
Split shell: b: 1.1885 1/bohr
Split shell: 1s overlap S: 0.872348
Split shell: energy E1: -2.875661 hartree
Frozen a,b: best c: 2.4698 1/bohr
Frozen a,b: dipole integral R1: 0.514033 hartree
Frozen a,b: coupling V: 0.316276 hartree
Frozen a,b: pair energy E2: 2.231071 hartree
Frozen a,b: gap E2-E1: 5.106732 hartree
Frozen a,b: estimate V^2/gap: 0.019588 hartree
Frozen a,b: angular gain: 0.019513 hartree
Frozen a,b: total energy: -2.895175 hartree
Angular gain with c = Z/2: 0.002463 hartree
Full optimum: a: 2.1766 1/bohr
Full optimum: b: 1.2009 1/bohr
Full optimum: c: 2.4740 1/bohr
Full optimum: energy: -2.895228 hartree
Full optimum: energy: -78.783 eV
Full optimum: kinetic energy: 2.895228 hartree
Full optimum: split coefficient: 0.998097
Full optimum: 2p^2 coefficient: -0.061660
Full optimum: 2p^2 weight: 0.380 percent
Full optimum: mean cos(theta12): -0.066587
Mean radius, 1s with a: 0.6891 bohr
Mean radius, 1s with b: 1.2490 bohr
Mean radius, 2p with c: 1.0105 bohr
Radial gain, closed to split: 0.028005 hartree
Radial gain, closed to split: 0.762 eV
  part down to Hartree-Fock: 0.014014 hartree
  part below Hartree-Fock: 0.013991 hartree
Angular gain, all reoptimized: 0.019566 hartree
Angular gain, all reoptimized: 0.532 eV
  part from relaxing a,b,c: 0.000053 hartree
Total gain: 0.047572 hartree
Reverse order: closed exponent: 1.6898 1/bohr
Reverse order: c: 2.4982 1/bohr
Reverse order: closed + 2p^2: -2.869359 hartree
Reverse order: angular gain: 0.021703 hartree
Reverse order: radial gain: 0.025869 hartree
Hartree-Fock, 14 s Gaussians: -2.861670 hartree
Full CI, 14 s Gaussians: -2.879017 hartree
Full CI, 14 s + 8 p Gaussians: -2.900501 hartree
CI lowering from p shells: 0.021484 hartree
Compact function above s+p CI: 0.005274 hartree
Largest formula-quadrature difference: 2.4e-13 hartree
```
